# Piezoelectric Stiffening of Acoustic Waves and the [110] Shear Wave in GaAs: test program

```python
# Piezoelectric stiffening of acoustic waves. Result under test (atomic units):
#   rho v^2 U_i = [C_ijkl n_j n_l + 4 pi g_i g_k / (n.eps.n)] U_k,  g_i = n_k e_kij n_j
# C: elastic tensor at zero field, e: piezoelectric tensor, eps: static dielectric
# tensor at fixed strain, n: unit wave vector, rho: density, U: polarization.
# Zincblende, n=[110], U=[001]: rho v^2 = C44 (1+K2), K2 = 4 pi e14^2/(eps C44).
# In eV, angstrom, e units 4 pi becomes 4 pi KE, KE = e^2/(4 pi eps0) in eV*A.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.special import erfc
from sympy.calculus.euler import euler_equations

KE = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
FP = 4 * np.pi * KE
VO = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
unit = lambda v: np.array(v, float) / np.linalg.norm(v)

def christoffel(C6, n):
    return np.einsum('ijkl,j,l->ik', C6[VO[:, :, None, None], VO[None, None, :, :]], n, n)

def gvec(e36, n):
    return np.einsum('kij,k,j->i', e36[:, VO], n, n)

def stiffened(C6, e36, eps, n, fourpi):
    g = gvec(e36, n)
    return christoffel(C6, n) + fourpi * np.outer(g, g) / (n @ eps @ n)

# ---- symbolic: Euler-Lagrange equations of the cubic electric enthalpy
x, y, z, t, w = sp.symbols('x y z t w', real=True)
q = sp.symbols('qx qy qz', real=True)
U = sp.symbols('U1 U2 U3', real=True)
Ph, c11, c12, c44, e14, ep, rh = sp.symbols('Ph c11 c12 c44 e14 ep rh', real=True)
f = [sp.Function(s)(x, y, z, t) for s in ('ux', 'uy', 'uz', 'phi')]
s1, s2, s3 = f[0].diff(x), f[1].diff(y), f[2].diff(z)
s4, s5, s6 = f[1].diff(z) + f[2].diff(y), f[0].diff(z) + f[2].diff(x), f[0].diff(y) + f[1].diff(x)
Ex, Ey, Ez = [-f[3].diff(v) for v in (x, y, z)]
H = (c11 * (s1**2 + s2**2 + s3**2) / 2 + c12 * (s1 * s2 + s2 * s3 + s1 * s3)
     + c44 * (s4**2 + s5**2 + s6**2) / 2 - e14 * (Ex * s4 + Ey * s5 + Ez * s6)
     - ep * (Ex**2 + Ey**2 + Ez**2) / (8 * sp.pi))
Lag = rh * sum(u.diff(t)**2 for u in f[:3]) / 2 - H
wave = sp.cos(q[0] * x + q[1] * y + q[2] * z - w * t)
rep = {f[0]: U[0] * wave, f[1]: U[1] * wave, f[2]: U[2] * wave, f[3]: Ph * wave}
eqs = [sp.expand((E.lhs - E.rhs).subs(rep).doit().subs({x: 0, y: 0, z: 0, t: 0}))
       for E in euler_equations(Lag, f, [x, y, z, t])]
phi_sol = sp.solve(eqs[3], Ph)[0]
Cs = sp.Matrix(6, 6, lambda i, j: (c11 if i == j else c12) if i < 3 and j < 3 else (c44 if i == j else 0))
es = sp.Matrix(3, 6, lambda k, J: e14 if J == k + 3 else 0)
r3 = range(3)
gs = sp.Matrix([sum(q[k] * es[k, int(VO[i, j])] * q[j] for k in r3 for j in r3) for i in r3])
q2 = sum(v**2 for v in q)
Gs = sp.Matrix(3, 3, lambda i, k: sum(Cs[int(VO[i, j]), int(VO[k, l])] * q[j] * q[l] for j in r3 for l in r3))
Gs = Gs + 4 * sp.pi * gs * gs.T / (ep * q2)
assert sp.simplify(phi_sol - 4 * sp.pi * gs.dot(sp.Matrix(U)) / (ep * q2)) == 0
assert sp.expand(gs - 2 * e14 * sp.Matrix([q[1] * q[2], q[2] * q[0], q[0] * q[1]])) == sp.zeros(3, 1)
GU = Gs * sp.Matrix(U)
for i in r3:
    assert sp.simplify(eqs[i].subs(Ph, phi_sol) - (rh * w**2 * U[i] - GU[i])) == 0
add = 4 * sp.pi * e14**2 / ep
for d, pol, val in [((1, 1, 0), (0, 0, 1), c44 + add), ((1, 1, 0), (1, -1, 0), (c11 - c12) / 2),
                    ((1, 1, 0), (1, 1, 0), (c11 + c12) / 2 + c44), ((1, 0, 0), (0, 1, 0), c44),
                    ((1, 1, 1), (1, 1, 1), (c11 + 2 * c12 + 4 * c44) / 3 + 4 * add / 3),
                    ((1, 1, 1), (1, -1, 0), (c11 - c12 + c44) / 3)]:
    M = Gs.subs(dict(zip(q, d))) / sum(v * v for v in d)
    assert sp.simplify(M * sp.Matrix(pol) - val * sp.Matrix(pol)) == sp.zeros(3, 1)

# ---- triclinic crystals: full Maxwell problem, secular equation, bounds
rng = np.random.default_rng(1)
for trial in range(20):
    A = rng.normal(size=(6, 6)); Ct = A @ A.T / 6 + np.eye(6)
    A = rng.normal(size=(3, 3)); et = A @ A.T + 3 * np.eye(3)
    pt = 0.3 * rng.normal(size=(3, 6)); n = unit(rng.normal(size=3))
    G0, G1 = christoffel(Ct, n), stiffened(Ct, pt, et, n, 4 * np.pi)
    lam = np.linalg.eigvalsh(G1)
    B = np.einsum('kij,j->ki', pt[:, VO], n); O = np.zeros((3, 3))
    errs = []
    for c in (100.0, 200.0):   # light speed in units where rho = 1 and v is of order 1
        Am = np.block([[G0, -B.T], [O, c * c * (np.eye(3) - np.outer(n, n))]])
        Mm = np.block([[np.eye(3), O], [4 * np.pi * B, et]])
        ev = np.sort(np.linalg.eigvals(np.linalg.solve(Mm, Am)).real)[1:4]
        errs.append(np.abs(ev / lam - 1).max())
    ratio = errs[0] / errs[1]
    assert errs[1] < 1e-3 and abs(ratio - 4) < 0.1
    l0, a0 = np.linalg.eigh(G0); ga = gvec(pt, n) @ a0; beta = 4 * np.pi / (n @ et @ n)
    for l in lam:
        terms = beta * ga**2 / (l0 - l)
        assert abs(1 + terms.sum()) < 1e-6 * (1 + np.abs(terms).sum())
    assert np.all(lam >= l0 - 1e-12) and np.all(lam[:2] <= l0[1:] + 1e-12)
    GD = christoffel(Ct + 4 * np.pi * pt.T @ np.linalg.solve(et, pt), n)
    gap = np.linalg.eigvalsh(GD - G1)
    assert gap[0] > -1e-12 and gap[-1] > 1e-4
    s = 1e-3
    shift = np.linalg.eigvalsh(stiffened(Ct, s * pt, et, n, 4 * np.pi)) - l0
    assert np.abs(shift / s**2 - beta * ga**2).max() < 1e-4 * (1 + beta * (ga @ ga))**2
print(f"full Maxwell, last triclinic case: error(c)/error(2c) = {ratio:.3f}")

# ---- rigid-ion zincblende model: cell energy versus dynamical matrix
a, Z, epsinf, k1, k2 = 6.0, 2.0, 4.0, 6.0, 1.5
mass = np.array([60.0, 80.0]); chg = np.array([Z, -Z]); ks = KE / epsinf
A0 = a / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
tau = np.array([[0., 0, 0], [a / 4] * 3]); Om = a**3 / 4
d1, d2 = np.sqrt(3) * a / 4, a / np.sqrt(2)
N = np.array(list(itertools.product(range(-5, 6), repeat=3)), float)
nz = np.any(N != 0, axis=1); R0 = N @ A0
nn1 = np.abs(np.linalg.norm(R0 + tau[1], axis=1) - d1) < 1e-6
nn2 = np.abs(np.linalg.norm(R0, axis=1) - d2) < 1e-6

def ewald(A, tv, eta=0.5):
    R = N @ A; r0 = np.linalg.norm(R[nz], axis=1); r1 = np.linalg.norm(R + tv, axis=1)
    G = N[nz] @ (2 * np.pi * np.linalg.inv(A).T); g2 = (G * G).sum(1)
    rec = 2 * np.pi / abs(np.linalg.det(A)) * np.sum((2 - 2 * np.cos(G @ tv)) * np.exp(-g2 / (4 * eta**2)) / g2)
    return ks * Z * Z * (np.sum(erfc(eta * r0) / r0) - np.sum(erfc(eta * r1) / r1) + rec - 2 * eta / np.sqrt(np.pi))

Ec = ewald(A0, tau[1])
assert abs(Ec - ewald(A0, tau[1], 0.55)) < 1e-10
f1 = Ec / (4 * d1)   # signed bond tension that cancels the Coulomb stress; negative: the bond is compressed and pushes the ions apart

def energy(p):       # p: six engineering strains, then anion internal displacement
    F = np.eye(3) + p[:6][VO] * (0.5 + 0.5 * np.eye(3))
    A = A0 @ F; tv = tau[1] @ F + p[6:]; R = N @ A
    b = np.linalg.norm(R[nn1] + tv, axis=1) - d1
    c = np.linalg.norm(R[nn2], axis=1) - d2
    return ewald(A, tv) + np.sum(f1 * b + k1 * b * b / 2) + np.sum(k2 * c * c / 2)

I9 = np.eye(9)
assert max(abs(energy(1e-5 * v) - energy(-1e-5 * v)) / 2e-5 for v in I9) < 1e-6

def hessian(h):
    Hm = np.zeros((9, 9))
    for i in range(9):
        for j in range(i, 9):
            u, v = h * I9[i], h * I9[j]
            Hm[i, j] = Hm[j, i] = (energy(u + v) - energy(u - v) - energy(v - u) + energy(-u - v)) / (4 * h * h)
    return Hm

Hm = (4 * hessian(2e-3) - hessian(4e-3)) / 3
Kinv = np.linalg.inv(Hm[6:, 6:]); Lam = Hm[6:, :6]
Cm = (Hm[:6, :6] - Lam.T @ Kinv @ Lam) / Om
em = -chg[1] * Kinv @ Lam / Om
epsm = epsinf * np.eye(3) + FP * Z * Z * Kinv / Om
assert np.linalg.eigvalsh(Cm)[0] > 0
G0v = N @ (2 * np.pi * np.linalg.inv(A0).T)

def coupling(qv, macro, eta=0.5):
    out = np.zeros((2, 2, 3, 3), complex)
    for i in range(2):
        for j in range(2):
            tv = tau[j] - tau[i]; r = R0 + tv; rr = np.linalg.norm(r, axis=1)
            r, rr = r[rr > 1e-9], rr[rr > 1e-9]
            pre = ks * chg[i] * chg[j]; ga_ = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * rr)**2)
            p1 = pre * (-erfc(eta * rr) / rr**2 - ga_ / rr)
            p2 = pre * (2 * erfc(eta * rr) / rr**3 + 2 * ga_ / rr**2 + 2 * eta**2 * ga_)
            if i != j:
                m = np.abs(rr - d1) < 1e-6; p1[m] += f1; p2[m] += k1
            else:
                p2[np.abs(rr - d2) < 1e-6] += k2
            ph = np.exp(1j * r @ qv); u = r / rr[:, None]
            out[i, j] = -np.einsum('n,na,nb->ab', ph * (p2 - p1 / rr), u, u) - np.eye(3) * np.sum(ph * p1 / rr)
            k = G0v + qv; kk = (k * k).sum(1); m = kk > 1e-14
            wt = np.exp(-kk[m] / (4 * eta**2)) / kk[m] * np.exp(-1j * G0v[m] @ tv)
            out[i, j] += pre * 4 * np.pi / Om * np.einsum('n,na,nb->ab', wt, k[m], k[m])
            if not macro:
                out[i, j] -= pre * 4 * np.pi / Om * np.outer(qv, qv) / (qv @ qv)
    return out

onsite = coupling(np.zeros(3), True).sum(axis=1)

def omega2(qv, macro):
    c = coupling(qv, macro)
    for i in range(2):
        c[i, i] -= onsite[i]
    c /= np.sqrt(np.outer(mass, mass))[:, :, None, None]
    return np.linalg.eigvalsh(c.transpose(0, 2, 1, 3).reshape(6, 6))

def lattice_moduli(n, macro):
    g = lambda h: omega2(h * n, macro)[:3] / h**2 * mass.sum() / Om
    return (4 * g(2e-3) - g(4e-3)) / 3

print(f"model inputs: a={a} A, Z={Z} e, eps_inf={epsinf}, k1={k1}, k2={k2} eV/A^2, masses {mass[0]}, {mass[1]} u")
print(f"model: cell volume {Om:.1f} A^3, Coulomb energy {Ec:.4f} eV, bond tension {f1:.4f} eV/A")
print(f"model: K={Hm[6,6]:.4f} eV/A^2, |Lambda|={abs(Lam[0,3]):.4f} eV/A, clamped C44={Hm[3,3]/Om:.5f} eV/A^3")
print(f"model: C11={Cm[0,0]:.5f}, C12={Cm[0,1]:.5f}, C44={Cm[3,3]:.5f} eV/A^3")
print(f"model: |e14|={abs(em[0,3]):.5f} e/A^2, eps={epsm[0,0]:.4f}")
addm = FP * em[0, 3]**2 / epsm[0, 0]
print(f"model: 4 pi e14^2/eps={addm:.5f} eV/A^3, K2={addm/Cm[3,3]:.4f}, C44^D={Cm[3,3]+addm:.5f} eV/A^3")
assert addm / Cm[3, 3] > 0.01
fmt = lambda v: " ".join(f"{s:.5f}" for s in v)
worst = 0.0
for d in [(1, 0, 0), (1, 1, 0), (1, 1, 1), (1, 2, 3)]:
    n = unit(d); name = "".join(map(str, d))
    on, off = lattice_moduli(n, True), lattice_moduli(n, False)
    fon = np.linalg.eigvalsh(stiffened(Cm, em, epsm, n, FP)); foff = np.linalg.eigvalsh(christoffel(Cm, n))
    worst = max(worst, np.abs(on / fon - 1).max(), np.abs(off / foff - 1).max())
    print(f"[{name}] rho v^2 eV/A^3, lattice: {fmt(on)} | formula: {fmt(fon)}")
    print(f"[{name}] rho v^2 eV/A^3, lattice without macroscopic field: {fmt(off)}")
    if d == (1, 1, 0):   # eps_inf in the denominator must fail
        bad = np.linalg.eigvalsh(stiffened(Cm, em, epsinf * np.eye(3), n, FP))
        assert np.abs(on / bad - 1).max() > 1e-3
    if d == (1, 0, 0):   # C44 at constant D must fail
        assert abs(on[0] / (Cm[3, 3] + addm) - 1) > 1e-2
assert worst < 1e-5
print(f"model: largest relative lattice-formula deviation {worst:.1e}")
wo = omega2(1e-4 * unit((1, 2, 3)), True)
assert abs(wo[5] / wo[3] - epsm[0, 0] / epsinf) < 1e-5
print(f"model: (w_LO/w_TO)^2={wo[5]/wo[3]:.5f}, eps/eps_inf={epsm[0,0]/epsinf:.5f}")

# ---- GaAs with rough two-figure inputs
C11, C12, C44, e0, eps, rho = 0.74, 0.33, 0.37, 0.010, 13.0, 3.2
print(f"GaAs rough inputs: C11={C11}, C12={C12}, C44={C44} eV/A^3")
print(f"GaAs rough inputs: |e14|={e0:.3f} e/A^2, eps={eps:.0f}, rho={rho} u/A^3")
Cg = np.zeros((6, 6)); Cg[:3, :3] = C12 + (C11 - C12) * np.eye(3); Cg[3:, 3:] = C44 * np.eye(3)
eg = np.hstack([np.zeros((3, 3)), e0 * np.eye(3)])
vu = np.sqrt(sc.e / sc.atomic_mass) / 100     # sqrt(eV/u) in A/ps
n = unit((1, 1, 0))
l0 = np.linalg.eigvalsh(christoffel(Cg, n)); l1, a1 = np.linalg.eigh(stiffened(Cg, eg, eps * np.eye(3), n, FP))
assert abs(abs(a1[2, 1]) - 1) < 1e-12 and abs(l1[0] - l0[0]) < 1e-14 and abs(l1[2] - l0[2]) < 1e-14
a0A = sc.physical_constants['Bohr radius'][0] * 1e10; Eh = sc.physical_constants['Hartree energy in eV'][0]
K2 = 4 * np.pi * (e0 * a0A**2)**2 / (eps * C44 * a0A**3 / Eh)
K2si = (e0 * sc.e * 1e20)**2 / (sc.epsilon_0 * eps * C44 * sc.e * 1e30)
assert abs(K2 / K2si - 1) < 1e-8 and abs(l1[1] / l0[1] - 1 - K2) < 1e-10
v0, v1 = vu * np.sqrt(l0 / rho), vu * np.sqrt(l1 / rho); dv = v1[1] - v0[1]
print(f"KE={KE:.4f} eV A, 4 pi KE={FP:.2f} eV A, sqrt(eV/u)={vu:.3f} A/ps")
print(f"[110] unstiffened rho v^2 (slow T, fast T, L): {fmt(l0)} eV/A^3")
print(f"[110] unstiffened v (slow T, fast T, L): {v0[0]:.2f} {v0[1]:.3f} {v0[2]:.2f} A/ps")
print(f"4 pi e14^2/eps = {K2*C44:.6f} eV/A^3, stiffened modulus = {l1[1]:.6f} eV/A^3")
print(f"K2 = {K2:.5e}, K2/2 = {K2/2:.4e}, dv/v exact = {dv/v0[1]:.4e}")
print(f"fast T stiffened v = {v1[1]:.3f} A/ps = {100*v1[1]:.0f} m/s")
print(f"fast T dv = {dv:.4f} A/ps = {100*dv:.2f} m/s")
cor = [np.sqrt(1 + FP * e_**2 / (p_ * c_)) - 1 for e_ in (0.0095, 0.0105) for p_ in (12.5, 13.5) for c_ in (0.365, 0.375)]
print(f"dv/v range from input rounding: {min(cor):.2e} to {max(cor):.2e}")
n = unit((1, 1, 1))
m0, m1 = np.linalg.eigvalsh(christoffel(Cg, n))[2], np.linalg.eigvalsh(stiffened(Cg, eg, eps * np.eye(3), n, FP))[2]
print(f"[111] L: rho v^2 = {m0:.5f} -> {m1:.5f} eV/A^3, dv/v = {np.sqrt(m1/m0)-1:.3e}")
print(f"eps v^2/c^2 = {eps*(100*v1[1]/sc.c)**2:.2e}")
print(f"longitudinal field at shear strain 1e-4: {FP*e0*1e-4/eps:.3e} V/A")

# ---- free carriers: state (u, du/dt, free charge), q = 1, Gauss law and continuity
w0 = np.sqrt(C44 / rho)
for xr in (0.1, 1.0, 10.0):
    sig = (w0 / xr) * eps / FP
    Eu, En = -1j * FP * e0 / eps, -1j * FP / eps      # field per unit u and per unit charge
    T = np.array([[0, 1, 0], [(-C44 - 1j * e0 * Eu) / rho, 0, -1j * e0 * En / rho],
                  [-1j * sig * Eu, 0, -1j * sig * En]])
    rel = np.abs(np.linalg.eigvals(T).imag).max() / w0 - 1
    form = K2 / 2 * xr**2 / (1 + xr**2)
    assert abs(rel - form) < K2**2    # formula is first order in K2
    print(f"omega/omega_c={xr}: dv/v eigenvalue {rel:.4e}, first-order formula {form:.4e}")
print(f"resistivity with omega_c = omega at 1 GHz: {1/(eps*sc.epsilon_0*2*np.pi*1e9):.2f} ohm m")
print(f"wavelength of the fast T wave at 1 GHz: {v1[1]*1e3:.3e} A")
print("finished without a failed check")
```

It prints:

```
full Maxwell, last triclinic case: error(c)/error(2c) = 4.003
model inputs: a=6.0 A, Z=2.0 e, eps_inf=4.0, k1=6.0, k2=1.5 eV/A^2, masses 60.0, 80.0 u
model: cell volume 54.0 A^3, Coulomb energy -9.0788 eV, bond tension -0.8736 eV/A
model: K=5.9863 eV/A^2, |Lambda|=8.6495 eV/A, clamped C44=0.79047 eV/A^3
model: C11=1.30697, C12=0.79047, C44=0.55904 eV/A^3
model: |e14|=0.05351 e/A^2, eps=6.2391
model: 4 pi e14^2/eps=0.08306 eV/A^3, K2=0.1486, C44^D=0.64209 eV/A^3
[100] rho v^2 eV/A^3, lattice: 0.55904 0.55904 1.30697 | formula: 0.55904 0.55904 1.30697
[100] rho v^2 eV/A^3, lattice without macroscopic field: 0.55904 0.55904 1.30697
[110] rho v^2 eV/A^3, lattice: 0.25825 0.64209 1.60776 | formula: 0.25825 0.64209 1.60776
[110] rho v^2 eV/A^3, lattice without macroscopic field: 0.25825 0.55904 1.60776
[111] rho v^2 eV/A^3, lattice: 0.35851 0.35851 1.81876 | formula: 0.35851 0.35851 1.81876
[111] rho v^2 eV/A^3, lattice without macroscopic field: 0.35851 0.35851 1.70802
[123] rho v^2 eV/A^3, lattice: 0.31308 0.52877 1.66625 | formula: 0.31308 0.52877 1.66625
[123] rho v^2 eV/A^3, lattice without macroscopic field: 0.30854 0.49741 1.61910
model: largest relative lattice-formula deviation 4.8e-10
model: (w_LO/w_TO)^2=1.55977, eps/eps_inf=1.55977
GaAs rough inputs: C11=0.74, C12=0.33, C44=0.37 eV/A^3
GaAs rough inputs: |e14|=0.010 e/A^2, eps=13, rho=3.2 u/A^3
KE=14.3996 eV A, 4 pi KE=180.95 eV A, sqrt(eV/u)=98.227 A/ps
[110] unstiffened rho v^2 (slow T, fast T, L): 0.20500 0.37000 0.90500 eV/A^3
[110] unstiffened v (slow T, fast T, L): 24.86 33.401 52.24 A/ps
4 pi e14^2/eps = 0.001392 eV/A^3, stiffened modulus = 0.371392 eV/A^3
K2 = 3.76198e-03, K2/2 = 1.8810e-03, dv/v exact = 1.8792e-03
fast T stiffened v = 33.464 A/ps = 3346 m/s
fast T dv = 0.0628 A/ps = 6.28 m/s
dv/v range from input rounding: 1.61e-03 to 2.18e-03
[111] L: rho v^2 = 0.96000 -> 0.96186 eV/A^3, dv/v = 9.662e-04
eps v^2/c^2 = 1.62e-09
longitudinal field at shear strain 1e-4: 1.392e-05 V/A
omega/omega_c=0.1: dv/v eigenvalue 1.8608e-05, first-order formula 1.8624e-05
omega/omega_c=1.0: dv/v eigenvalue 9.4138e-04, first-order formula 9.4050e-04
omega/omega_c=10.0: dv/v eigenvalue 1.8608e-03, first-order formula 1.8624e-03
resistivity with omega_c = omega at 1 GHz: 1.38 ohm m
wavelength of the fast T wave at 1 GHz: 3.346e+04 A
finished without a failed check
```
